# Does a Linearly Averaged Potential Give a Linear Alloy Gap?: verification in Python

```python
"""
Result under test: if all elements of a two-band Hamiltonian are averaged
linearly, H(x) = (1-x) H_A + x H_B, the gap E(x) at fixed crystal momentum
is at or below the straight line L(x) between the end points, with
    L - E = b x (1-x),   b = 2 E_A E_B (1 - cos theta) / (L + E).
E_A, E_B: end-point gaps; theta: angle between the gap vectors
g = (2 Re H12, 2 Im H12, H11 - H22).
Example: homopolar part Eh and ionic part C of the average bond gap, in eV,
rough values for GaAs (x = 0) and ZnSe (x = 1).
"""
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def random_hermitian(size=2):
    m = rng.normal(size=(size, size)) + 1j * rng.normal(size=(size, size))
    return (m + m.conj().T) / 2


def gap_vector(h):
    return np.array([2 * h[0, 1].real, 2 * h[0, 1].imag,
                     (h[0, 0] - h[1, 1]).real])


def matrix_gap(h):
    levels = np.linalg.eigvalsh(h)
    return levels[1] - levels[0]


def bowing_formula(g_a, g_b, x):
    e_a, e_b = np.linalg.norm(g_a), np.linalg.norm(g_b)
    cosine = g_a @ g_b / (e_a * e_b)
    line = (1 - x) * e_a + x * e_b
    gap = np.linalg.norm((1 - x) * g_a + x * g_b)
    return 2 * e_a * e_b * (1 - cosine) / (line + gap)


# General two-band matrices: diagonalization against the bowing formula
for _ in range(500):
    h_a, h_b = random_hermitian(), random_hermitian()
    x = rng.uniform(0.05, 0.95)
    dip = ((1 - x) * matrix_gap(h_a) + x * matrix_gap(h_b)
           - matrix_gap((1 - x) * h_a + x * h_b))
    assert dip > -1e-12
    predicted = x * (1 - x) * bowing_formula(gap_vector(h_a),
                                             gap_vector(h_b), x)
    assert abs(dip - predicted) < 1e-10

# Parallel gap vectors, with different mean energies, give a linear gap
h_a = random_hermitian()
h_b = 2.5 * h_a + 0.7 * np.eye(2)
assert abs(matrix_gap(0.6 * h_a + 0.4 * h_b)
           - 0.6 * matrix_gap(h_a) - 0.4 * matrix_gap(h_b)) < 1e-12

# Bands over k: any fixed pair of k, then the fundamental gap of end points
# that share the same pair of band extrema
k_grid = np.linspace(0, 2 * np.pi, 12, endpoint=False)


def bands(parts):
    h = (parts[0][None] + np.cos(k_grid)[:, None, None] * parts[1]
         + np.sin(k_grid)[:, None, None] * parts[2])
    return np.linalg.eigvalsh(h)


shared = 0
for _ in range(1500):
    p_a = np.array([random_hermitian() for _ in range(3)])
    p_b = p_a + 0.5 * np.array([random_hermitian() for _ in range(3)])
    x = rng.uniform(0.1, 0.9)
    w_a, w_b, w_x = bands(p_a), bands(p_b), bands((1 - x) * p_a + x * p_b)
    pair_a, pair_b, pair_x = [w[:, 1][:, None] - w[:, 0][None, :]
                              for w in (w_a, w_b, w_x)]
    assert np.all(pair_x <= (1 - x) * pair_a + x * pair_b + 1e-11)
    if np.argmin(pair_a) == np.argmin(pair_b):
        shared += 1
        assert pair_x.min() <= ((1 - x) * pair_a.min()
                                + x * pair_b.min() + 1e-11)
assert shared > 20


# Counterexample 1: the gap minimum moves from k = pi to k = 0
def chain_gap(t_inner, t_outer):
    gaps = []
    for k in np.linspace(0, 2 * np.pi, 40, endpoint=False):
        f = t_inner + t_outer * np.exp(-1j * k)
        gaps.append(matrix_gap(np.array([[0, f], [np.conj(f), 0]])))
    return min(gaps)


chain_ends = (chain_gap(1.0, 0.5), chain_gap(1.0, -0.5))
chain_middle = chain_gap(1.0, 0.0)
assert chain_middle > np.mean(chain_ends) + 0.5

# Counterexample 2: a third level pushes the upper gap level down
three_a = np.diag([0.0, 1.0, 2.0])
three_b = three_a.copy()
three_b[1, 2] = three_b[2, 1] = 1.0
three_line = (matrix_gap(three_a) + matrix_gap(three_b)) / 2
three_middle = matrix_gap((three_a + three_b) / 2)
assert three_middle > three_line + 0.05

# Worked example, energies in eV
homopolar = 4.3
ionic_a, ionic_b = 2.9, 5.6
lattice_a, lattice_b = 0.565, 0.567       # nm, rough
edge_a, edge_b = 1.4, 2.7                 # eV, rough optical edges


def bond_gap(eh, c):
    return matrix_gap(np.array([[c / 2, eh / 2], [eh / 2, -c / 2]]))


def alloy_gap(x):
    return bond_gap(homopolar, (1 - x) * ionic_a + x * ionic_b)


gap_a, gap_b = alloy_gap(0.0), alloy_gap(1.0)


def line_gap(x):
    return (1 - x) * gap_a + x * gap_b


def bowing(x):
    return (line_gap(x) - alloy_gap(x)) / (x * (1 - x))


vec_a = np.array([homopolar, 0.0, ionic_a])
vec_b = np.array([homopolar, 0.0, ionic_b])
cos_theta = vec_a @ vec_b / (gap_a * gap_b)
dip_mid = line_gap(0.5) - alloy_gap(0.5)
bow_start, bow_end = bowing(1e-5), bowing(1 - 1e-5)
assert abs(bow_start - gap_b * (1 - cos_theta)) < 1e-4
assert abs(bow_end - gap_a * (1 - cos_theta)) < 1e-4
step = 1e-3
curvature = (alloy_gap(0.5 + step) - 2 * alloy_gap(0.5)
             + alloy_gap(0.5 - step)) / step**2
cross = np.linalg.norm(np.cross(vec_a, vec_b))
assert abs(curvature - cross**2 / alloy_gap(0.5)**3) < 1e-5

# Full crystal on a real-space grid: potential Eh cos(Gz) + C sin(Gz), G = 2 kF,
# kF from 32 valence electrons per cubic cell, Bloch phase -1 per period
k_fermi = (3 * np.pi**2 * 32)**(1 / 3) / (lattice_a * 1e-9)
boundary_energy = const.hbar**2 * k_fermi**2 / (2 * const.m_e * const.e)


def crystal_gap(eh, c, points=128):
    phase = 2 * np.pi * np.arange(points) / points
    hop = boundary_energy * (points / np.pi)**2
    h = np.diag(2 * hop + eh * np.cos(phase) + c * np.sin(phase))
    h -= hop * (np.eye(points, k=1) + np.eye(points, k=-1))
    h[0, -1] = h[-1, 0] = hop
    return matrix_gap(h)


def crystal_dip(scale):
    ends = [crystal_gap(scale * homopolar, scale * c)
            for c in (ionic_a, ionic_b)]
    middle = crystal_gap(scale * homopolar, scale * (ionic_a + ionic_b) / 2)
    return np.mean(ends) - middle


full_dip = crystal_dip(1.0)
error_full = abs(full_dip / dip_mid - 1)
error_weak = abs(crystal_dip(0.1) / (0.1 * dip_mid) - 1)
assert error_full < 0.03
assert 80 < error_full / error_weak < 125   # quadratic law, higher orders left
assert abs(crystal_gap(homopolar, ionic_a) - gap_a) < 0.02

# Disorder in the isolated-bond limit at x = 0.5: four equally likely bonds,
# each substituted end of a bond adds half of the ionic difference
half_shift = (ionic_b - ionic_a) / 2
bond_gaps = np.array([bond_gap(homopolar, ionic_a + half_shift * (s + t))
                      for s in (0, 1) for t in (0, 1)])
assert bond_gaps.mean() > alloy_gap(0.5)

# Potential of a quarter-electron bond charge at the neighbouring bond centre
permittivity = 10.0
bond_distance = lattice_a / (2 * np.sqrt(2))
charge_potential = (0.25 * const.e / (4 * np.pi * const.epsilon_0
                    * permittivity * bond_distance * 1e-9))


# Lattice mismatch: homopolar part falls as the inverse square of bond length
def strained_gap(x):
    lattice = (1 - x) * lattice_a + x * lattice_b
    return bond_gap(homopolar * (lattice_a / lattice)**2,
                    (1 - x) * ionic_a + x * ionic_b)


mismatch_dip = (strained_gap(0) + strained_gap(1)) / 2 - strained_gap(0.5)

# Thermal narrowing: both parts shrink by one common factor
narrowing_rate, temperature = 0.4, 300.0    # meV/K and K, rough
narrowing = narrowing_rate * 1e-3 * temperature
shrink = 1 - narrowing / gap_a
warm = [bond_gap(shrink * homopolar, shrink * c)
        for c in (ionic_a, (ionic_a + ionic_b) / 2, ionic_b)]
warm_dip = (warm[0] + warm[2]) / 2 - warm[1]

print(f"homopolar part, both ends: {homopolar:.1f} eV")
print(f"ionic part, GaAs and ZnSe: {ionic_a:.1f}, {ionic_b:.1f} eV")
print(f"ionic part at x=0.5: {(ionic_a + ionic_b) / 2:.2f} eV")
print(f"bond gap, GaAs end: {gap_a:.4f} eV")
print(f"bond gap, ZnSe end: {gap_b:.4f} eV")
print(f"angle between gap vectors: {np.degrees(np.arccos(cos_theta)):.2f} deg")
print(f"1 - cos(angle): {1 - cos_theta:.5f}")
for x in (0.25, 0.5, 0.75):
    print(f"x={x:.2f}: gap {alloy_gap(x):.4f}, line {line_gap(x):.4f} eV, "
          f"dip {1000 * (line_gap(x) - alloy_gap(x)):.1f} meV")
print(f"bowing b near x=0: {bow_start:.4f} eV")
print(f"bowing b at x=0.5: {bowing(0.5):.4f} eV")
print(f"bowing b near x=1: {bow_end:.4f} eV")
print(f"second derivative of gap at x=0.5: {curvature:.4f} eV")
print(f"chain, hopping units: ends {chain_ends[0]:.3f}, {chain_ends[1]:.3f}; "
      f"middle {chain_middle:.3f}")
print(f"three levels, level-spacing units: line {three_line:.4f}, "
      f"middle {three_middle:.4f}")
print(f"random chains with shared extrema tested: {shared}")
print(f"rough lattice constants: {lattice_a:.3f}, {lattice_b:.3f} nm")
print(f"zone-boundary kinetic energy: {boundary_energy:.2f} eV")
print(f"full-crystal dip at x=0.5: {1000 * full_dip:.2f} meV")
print(f"two-wave dip at x=0.5: {1000 * dip_mid:.2f} meV")
print(f"relative dip error, full potential: {100 * error_full:.3f} %")
print(f"relative dip error, potential x 0.1: {100 * error_weak:.5f} %")
print(f"rough optical edges: {edge_a:.1f}, {edge_b:.1f} eV")
print(f"bond gap minus edge: {gap_a - edge_a:.1f}, {gap_b - edge_b:.1f} eV")
print("isolated bond gaps Ga-As, Ga-Se, Zn-As, Zn-Se: "
      + ", ".join(f"{g:.3f}" for g in bond_gaps) + " eV")
print(f"mean isolated-bond gap at x=0.5: {bond_gaps.mean():.4f} eV")
print(f"standard deviation of bond gaps: {bond_gaps.std():.3f} eV")
print(f"assumed relative permittivity: {permittivity:.0f}")
print(f"distance between bond centres: {bond_distance:.3f} nm")
print(f"quarter-charge potential at next bond: {charge_potential:.2f} V")
print(f"dip with lattice mismatch: {1000 * mismatch_dip:.2f} meV")
print(f"assumed narrowing rate: {narrowing_rate:.1f} meV/K")
print(f"temperature: {temperature:.0f} K")
print(f"thermal narrowing of GaAs-end gap: {narrowing:.2f} eV")
print(f"dip after thermal narrowing: {1000 * warm_dip:.2f} meV")
print("every check passed")
```

Running it gives:

```
homopolar part, both ends: 4.3 eV
ionic part, GaAs and ZnSe: 2.9, 5.6 eV
ionic part at x=0.5: 4.25 eV
bond gap, GaAs end: 5.1865 eV
bond gap, ZnSe end: 7.0605 eV
angle between gap vectors: 18.48 deg
1 - cos(angle): 0.05159
x=0.25: gap 5.5920, line 5.6550 eV, dip 63.0 meV
x=0.50: gap 6.0459, line 6.1235 eV, dip 77.6 meV
x=0.75: gap 6.5380, line 6.5920 eV, dip 54.0 meV
bowing b near x=0: 0.3642 eV
bowing b at x=0.5: 0.3105 eV
bowing b near x=1: 0.2676 eV
second derivative of gap at x=0.5: 0.6099 eV
chain, hopping units: ends 1.000, 1.000; middle 2.000
three levels, level-spacing units: line 0.6910, middle 0.7929
random chains with shared extrema tested: 263
rough lattice constants: 0.565, 0.567 nm
zone-boundary kinetic energy: 11.51 eV
full-crystal dip at x=0.5: 76.89 meV
two-wave dip at x=0.5: 77.62 meV
relative dip error, full potential: 0.937 %
relative dip error, potential x 0.1: 0.00940 %
rough optical edges: 1.4, 2.7 eV
bond gap minus edge: 3.8, 4.4 eV
isolated bond gaps Ga-As, Ga-Se, Zn-As, Zn-Se: 5.187, 6.046, 6.046, 7.060 eV
mean isolated-bond gap at x=0.5: 6.0847 eV
standard deviation of bond gaps: 0.664 eV
assumed relative permittivity: 10
distance between bond centres: 0.200 nm
quarter-charge potential at next bond: 0.18 V
dip with lattice mismatch: 79.21 meV
assumed narrowing rate: 0.4 meV/K
temperature: 300 K
thermal narrowing of GaAs-end gap: 0.12 eV
dip after thermal narrowing: 75.82 meV
every check passed
```
